# Momentum-conserving tunnelling between parallel two-dimensional electron gases

## Problem

Two thin, parallel electron layers lie a distance $d$ apart. Each has a parabolic band of the same mass $m$ and twofold spin degeneracy. An electron can tunnel between them with a constant matrix element $t$, and the barrier is uniform, so that tunnelling conserves the in-plane momentum. Scattering gives the momentum states of layer $i$ a lifetime $\tau_i$ and a full energy width $\Gamma_i=1/\tau_i$.

The algebra is in atomic units ($\hbar=e=m_e=1$). Numbers are in eV and Å, and conductance per area is in $(e^2/\hbar)\,$Å$^{-2}$. The parameters are round model values: $m=0.07$, $d=200$ Å, $t=10^{-6}$ eV, $\Gamma_1=2\times10^{-4}$ eV and $\Gamma_2=3\times10^{-4}$ eV. The half widths $\gamma_i=\Gamma_i/2$ and their sum $\gamma=\gamma_1+\gamma_2=2.5\times10^{-4}$ eV will be used throughout.

1. How does the zero-bias conductance per area $G$ depend on the difference of the two densities? How is the width of the peak related to the lifetimes, and does a bias sweep show the same width?
2. A magnetic field $B$ is applied parallel to the layers. At which fields does $G$ have features, and how high are they? Treat matched layers with $1.5\times10^{-5}$ Å$^{-2}$ each, and unmatched layers with $2\times10^{-5}$ and $1\times10^{-5}$ Å$^{-2}$.

With two spins, $n=k_F^2/2\pi$ and $E_F=k_F^2/2m=\pi n/m$, measured from the band bottom. This gives:

- matched: $k_F=0.00971$ Å$^{-1}$, $E_F=5.13\times10^{-3}$ eV;
- unmatched: $k_1=0.01121$ and $k_2=0.00793$ Å$^{-1}$, $E_1=6.84\times10^{-3}$ and $E_2=3.42\times10^{-3}$ eV.

## First estimate by scaling

**Matched layers.** An electron of momentum $\mathbf k$ has one partner state in the other layer, spread over an energy of order $\gamma$. The density of final states is therefore of order $1/\gamma$ and the tunnelling rate of order $t^2/\gamma$. Per unit area and energy there are of order $m$ electrons that can take part, so
$$G\sim \frac{mt^2}{\gamma}.$$
The resonance should be lost once the Fermi energies differ by about $\gamma$.

For numbers, $m=k_F^2/2E_F=0.00971^2/(2\times 5.13\times10^{-3})=0.00919$ eV$^{-1}$Å$^{-2}$. Then $G\sim 0.00919\times10^{-12}/(2.5\times10^{-4})=3.7\times10^{-11}$.

**In-plane field.** During the hop over $d$ the Lorentz force changes the in-plane momentum by $q=Bd$. One Fermi circle is thus displaced against the other. Tunnelling needs states on both circles, and these are most plentiful where the circles touch: from inside at $q=|k_1-k_2|$, from outside at $q=k_1+k_2$.

Let $K$ be $|k_1-k_2|$ or $k_1+k_2$. Near the contact, at a distance $s$ along the common tangent, the circles are separated by about $s^2K/(k_1k_2)$, since their curvatures $1/k_1$ and $1/k_2$ subtract for internal contact and add for external contact. The circles are blurred by a wavevector $\kappa\sim m\gamma/k$. They overlap over a length $s\sim\sqrt{\kappa k_1k_2/K}$, hence over an area $\kappa s$ of momentum space. There the product of the two spectral densities is of order $1/\gamma^2\sim m^2/(\kappa^2k_1k_2)$, so
$$G\sim t^2\,\frac{m^2}{\kappa^2k_1k_2}\,\kappa s\sim\frac{m^2t^2}{\sqrt{\kappa\,k_1k_2K}} .$$
The touching peaks should grow as $\Gamma^{-1/2}$ when the levels sharpen, more slowly than the $\Gamma^{-1}$ of the matched peak.

## Exact solution of the model

"Exact" refers here to the model at lowest order in $t$; the approximations made within it are named as they enter.

### The tunnelling formula

A state of momentum $\mathbf k$ in layer $i$ is distributed over energy with the normalized weight
$$a_i(\omega)=\frac{1}{\pi}\frac{\gamma_i}{\omega^2+\gamma_i^2},$$
where $\omega$ is the distance from its band energy. The width is taken as independent of energy. The disorder in the two layers is taken as uncorrelated, so that the disorder average of the product of the two spectral functions is the product of their averages.

Let $b_i$ be the band bottoms, $f_i$ the Fermi functions and $V=\mu_1-\mu_2$ the bias. The golden rule, with a factor 2 for spin and the net occupation factor $f_1(1-f_2)-f_2(1-f_1)=f_1-f_2$, gives the current per area
$$I=4\pi t^2\int\!\frac{d^2k}{(2\pi)^2}\int\! dE\,a_1(E-b_1-\varepsilon_1)\,a_2(E-b_2-\varepsilon_2)\,(f_1-f_2),$$
where $\varepsilon_i$ is the kinetic energy of $\mathbf k$ in layer $i$. For small $V$ and zero temperature $f_1-f_2=V\delta(E-\mu)$, and $\mu-b_i=E_i$, the Fermi energy. Hence
$$G=4\pi t^2\int\!\frac{d^2k}{(2\pi)^2}\,a_1(E_1-\varepsilon_1)\,a_2(E_2-\varepsilon_2).\tag{1}$$

A second model checks the prefactor and shows how small $t$ must be. Take two levels at one $\mathbf k$, both a distance $x$ from the Fermi energy, each decaying into its own reservoir. The off-diagonal Green function is $G_{12}=t/[(x+i\gamma_1)(x+i\gamma_2)-t^2]$, the transmission is $\Gamma_1\Gamma_2|G_{12}|^2$, and the Landauer conductance is $2/2\pi$ times this. At lowest order in $t$,
$$\frac{1}{\pi}\,\frac{4\gamma_1\gamma_2t^2}{(x^2+\gamma_1^2)(x^2+\gamma_2^2)}=4\pi t^2a_1(x)a_2(x),$$
the integrand of (1). With $t$ kept in the denominator,
$$|(x+i\gamma_1)(x+i\gamma_2)-t^2|^2=(x^2-p)^2+\gamma^2x^2,\qquad p=\gamma_1\gamma_2+t^2 .$$
The integral over $x$ is
$$J=\int_{-\infty}^{\infty}\frac{dx}{x^2}\,\frac{1}{(x-p/x)^2+\gamma^2}.$$
The substitution $x\to-p/x$ leaves $u=x-p/x$ unchanged and turns $dx/x^2$ into $dx/p$. Half the sum of the two forms contains $(1+p/x^2)\,dx=du$, and $u$ covers the real line once for $x>0$ and once for $x<0$:
$$J=\frac{1}{2p}\cdot2\int_{-\infty}^{\infty}\frac{du}{u^2+\gamma^2}=\frac{\pi}{p\gamma}.$$
In this decay model the matched conductance is therefore the lowest-order result times $\gamma_1\gamma_2/p=1/(1+4t^2/\Gamma_1\Gamma_2)$. Here $4t^2/\Gamma_1\Gamma_2=6.7\times10^{-5}$, so lowest order suffices.

### Zero field: the lifetime peak

Without a field $\varepsilon_1=\varepsilon_2=\varepsilon=k^2/2m$, and $d^2k/(2\pi)^2$ becomes $m\,d\varepsilon/2\pi$ after the angular integral. Thus
$$G=2mt^2\int_0^\infty d\varepsilon\,a_1(E_1-\varepsilon)\,a_2(E_2-\varepsilon).$$
For $E_i\gg\gamma$ the lower limit may be moved to $-\infty$, which leaves a convolution. The Fourier transform of $a_i$ is $e^{-\gamma_i|\tau|}$; the product of two such factors is $e^{-\gamma|\tau|}$, the transform of a Lorentzian of half width $\gamma$. Therefore
$$G=\frac{2mt^2}{\pi}\,\frac{\gamma}{(E_1-E_2)^2+\gamma^2},\qquad G_0=\frac{2mt^2}{\pi\gamma}.\tag{2}$$

The full width in $E_1-E_2$ is $2\gamma=\Gamma_1+\Gamma_2=1/\tau_1+1/\tau_2=5.0\times10^{-4}$ eV. In density the half width is $m\gamma/\pi=7.3\times10^{-7}$ Å$^{-2}$, about 5 % of the matched density. The peak is
$$G_0=\frac{2\times0.00919\times10^{-12}}{\pi\times2.5\times10^{-4}}=2.34\times10^{-11},$$
or $5.7\times10^5$ S/m$^2$.

The extended limit added a piece in which both Lorentzians are in their tails. At the peak it is $(\gamma_1\gamma_2/\pi^2)\int_0^\infty dy\,(E_F+y)^{-4}=\gamma_1\gamma_2/(3\pi^2E_F^3)$. Relative to the full integral $1/\pi\gamma$ this is $\gamma_1\gamma_2\gamma/(3\pi E_F^3)=2.9\times10^{-6}$.

At finite temperature $G$ is averaged over $E$ with weight $-\partial f/\partial E$, and both $E_1$ and $E_2$ are replaced by $E_i+E$. Their difference does not change. At fixed $\Gamma_i$ and $kT\ll E_F$ the peak is therefore not thermally broadened. With $kT=5\times10^{-4}$ eV, twice $\gamma$, the numerical average keeps the peak height to within $10^{-4}$, and $G$ still falls to one half at a mismatch $\gamma$. In a real sample $\Gamma_i$ itself may depend on temperature, and the width then follows it.

### A bias sweep measures a different width

Let the matched densities stay fixed while $V$ is applied. Then $b_1-b_2=V$, because each bottom lies $E_F$ below its own chemical potential. The momentum integral again gives a Lorentzian, now of argument $V$, and the energy integral of $f_1-f_2$ gives $V$. For $V\ll E_F$,
$$I=\frac{G_0V}{1+(V/\gamma)^2}.$$
The ratio $I/V$ has the lifetime width. With $x=V/\gamma$ the slope is
$$\frac{dI}{dV}=G_0\,\frac{1-x^2}{(1+x^2)^2}.$$
The current peaks at $x=1$, that is at $2.5\times10^{-4}$ eV, and the slope is negative beyond. The slope is half its initial value when $2-2x^2=1+2x^2+x^4$, or $x^4+4x^2-1=0$. The positive root is $x^2=\sqrt5-2$, so $x=0.486$ and $V=1.21\times10^{-4}$ eV. Reading the half width of $dI/dV$ as $\gamma$ would give a lifetime about twice too long. In a real bilayer the bias also charges the layers as a capacitor. A transferred density $\delta n$ shifts the band bottoms apart by $4\pi d\,\delta n/\epsilon$ and the Fermi energies by $2\pi\,\delta n/m$, and the two add up to $V$. Neglecting gates and exchange, $b_1-b_2=V/(1+\epsilon/2md)$. For $\epsilon=12.9$ this is $0.80\,V$, so the voltages above grow by a quarter and the current peaks near $3.1\times10^{-4}$ eV.

### In-plane field: displaced circles

Let $\mathbf B$ point along $y$, with $A_x=Bz$. The Hamiltonian does not contain $x$, so the canonical momentum $k_x$ is conserved in tunnelling. The kinetic momentum of an electron in a thin layer at $z_i$ is $k_x+Bz_i$. Measuring $k_x$ from the centre of circle 1 gives
$$\varepsilon_1=\frac{k^2}{2m},\qquad\varepsilon_2=\frac{|\mathbf k+\mathbf q|^2}{2m},\qquad q=Bd .$$
The spread of the wave function across a layer also shifts its band bottom, which at fixed density leaves $E_i$, measured from that bottom, unchanged as long as the mass is unchanged. For a layer of thickness $w$ the term $k_xBz/m$ also mixes the subbands; in second order it lowers the energy by about $(k_xB/m)^2w^2/(1/mw^2)$, which raises the mass along $x$ by a relative amount of order $(Bw^2)^2$. The prefactor is small, about 0.004 for hard walls, but the effect grows as $w^4$. For 150 Å wells with 0.3 eV barriers at the outer touching field, the mass along $x$ rises by about 4 %, which at fixed density raises the touching wavevector by about 1 %. The thin-layer model neglects this. It also keeps $t$ fixed, although the field tilts the wave functions within the layers and changes their overlap. For two such wells with centres 200 Å apart, $t^2$ is about 60 % larger at the outer touching field than at zero field, but only about 1 % larger at the inner one. The outer peak heights below therefore hold for constant $t$. These wells show only the trend: their 50 Å barrier gives $t\approx1.4\times10^{-4}$ eV and $4t^2/\Gamma_1\Gamma_2\approx1.25$, outside lowest order. The value $t=10^{-6}$ eV needs a much less transparent barrier, for which the size of the change will differ. The displacement $q=Bd$ itself was tested by diagonalizing a double well with two such wells at that field. Its two energy minima are $0.01913$ Å$^{-1}$ apart, against $Bd=0.01914$ Å$^{-1}$.

**Sharp levels.** Let $\gamma_i\to0$, so that $a_i$ becomes a delta function. Use $x=\varepsilon_1$ and $y=\varepsilon_2$ as variables in (1). Their Jacobian with respect to $\mathbf k$ is
$$\left|\frac{\partial(x,y)}{\partial(k_x,k_y)}\right|=\frac{|\mathbf k\times(\mathbf k+\mathbf q)|}{m^2}=\frac{2\mathcal A}{m^2},$$
where $\mathcal A$ is the area of the triangle with sides $k_1$, $k_2$, $q$. The circles cross at two mirror points, so the integral of the two delta functions is $2\times m^2/2\mathcal A=m^2/\mathcal A$, and $G=(t^2/\pi)\,m^2/\mathcal A$. Heron's formula, $16\mathcal A^2=[(k_1+k_2)^2-q^2][q^2-(k_1-k_2)^2]$, then gives
$$G_s=\frac{4m^2t^2}{\pi\sqrt{[(k_1+k_2)^2-q^2]\,[q^2-(k_1-k_2)^2]}}\tag{3}$$
for $|k_1-k_2|<q<k_1+k_2$, and zero outside. At a touching the two velocities become collinear (parallel at the inner touching, antiparallel at the outer), the triangle collapses and $G_s$ diverges. For the unmatched layers this happens at

- $q=0.00328$ Å$^{-1}$, $B=1.08$ T (inner);
- $q=0.01914$ Å$^{-1}$, $B=6.30$ T (outer).

In SI units $B=\hbar q/ed$. Midway, at $q=0.01121$ Å$^{-1}$, (3) gives $6.46\times10^{-13}$, and the integral (1) with the actual widths gives the same to three digits.

**Finite lifetimes.** In the variables $x,y$, (1) reads
$$G=\int\!\!\int dx\,dy\,a_1(E_1-x)\,a_2(E_2-y)\,G_s(x,y).$$
The broadened conductance is the sharp one averaged over Lorentzian-distributed Fermi energies. Let $\xi$ be the distance from a touching into the crossing region: $\xi=k_1+k_2-q$ (outer) or $\xi=q-|k_1-k_2|$ (inner). Near the outer touching the brackets in (3) are $2(k_1+k_2)\xi$ and $4k_1k_2$; near the inner one they are $4k_1k_2$ and $2|k_1-k_2|\xi$. Since $4/\sqrt8=\sqrt2$,
$$G_s\simeq\frac{C_\pm}{\sqrt\xi},\qquad C_\pm=\frac{\sqrt2\,m^2t^2}{\pi\sqrt{k_1k_2|k_1\pm k_2|}},$$
with the upper sign for the outer touching.

To first order an energy shift $\delta E_i$ changes $k_i$ by $\delta E_i/v_i$, where $v_i=k_i/m$. So $\xi$ is smeared by two Lorentzians of half widths $\gamma_i/v_i$. These add, whatever the signs of the shifts:
$$\kappa=\frac{\gamma_1}{v_1}+\frac{\gamma_2}{v_2}.$$
With $1/v_i=k_i/2E_i$ this is $(0.82+1.74)\times10^{-4}=2.56\times10^{-4}$ Å$^{-1}$. Writing the sharp variable as $s=u^2$, so that $ds/\sqrt s=2\,du$ for $u>0$,
$$\frac{G}{C}=\frac1\pi\int_0^\infty\frac{ds}{\sqrt s}\frac{\kappa}{(s-\xi)^2+\kappa^2}=\frac1\pi\,\mathrm{Im}\int_{-\infty}^{\infty}\frac{du}{u^2-w^2},\qquad w=\sqrt{\xi+i\kappa}.$$
The pole in the upper half plane is $u=w$, with residue $1/2w$. The integral is $i\pi/w$, and
$$G=C_\pm\,\mathrm{Re}\,\frac{1}{\sqrt{\xi+i\kappa}}.\tag{4}$$

To find the maximum, put $\xi+i\kappa=\rho e^{i\varphi}$ with $\rho=\kappa/\sin\varphi$. Then $G=C_\pm\kappa^{-1/2}(\sin\varphi)^{1/2}\cos(\varphi/2)$. Its logarithmic derivative vanishes when $\cot\varphi=\tan(\varphi/2)$, which gives $\varphi=\pi/3$. Hence
$$\xi_{\max}=\frac{\kappa}{\sqrt3},\qquad G_{\max}=\left(\frac{\sqrt3}{2}\right)^{3/2}\frac{C_\pm}{\sqrt\kappa}.\tag{5}$$

The peaks lie inside the crossing region by $\kappa/\sqrt3=1.5\times10^{-4}$ Å$^{-1}$. Formula (5) puts them at $0.00343$ and $0.01899$ Å$^{-1}$; the maxima of the full integral are at $0.00342$ and $0.01898$ Å$^{-1}$, or 1.13 T and 6.25 T. The heights from (5) are $3.54\times10^{-12}$ (inner) and $1.47\times10^{-12}$ (outer), within 1 % of the integral. Cutting both widths to a quarter raises the integrated peaks by 2.00 and 1.99, as $\kappa^{-1/2}$ requires.

Formula (4) describes the neighbourhood of a touching: both $\kappa$ and $|\xi|$ must be small against $k_2$ and, at the inner touching, against $|k_1-k_2|$. Here $\kappa/|k_1-k_2|=0.08$.

**Matched layers.** When $k_1=k_2$ the inner touching moves to $q=0$, where the whole circles coincide, and (4) fails. For $q\ll k_F$ the energy mismatch at angle $\theta$ on the circle is $v_Fq\cos\theta$. Averaging (2) over the circle, with $u=\tan\theta$ and $b=v_Fq$,
$$\frac{G}{G_0}=\frac2\pi\int_0^\infty\frac{\gamma^2\,du}{\gamma^2(1+u^2)+b^2}=\frac{\gamma}{\sqrt{\gamma^2+b^2}}=\frac{1}{\sqrt{1+q^2/\kappa^2}},$$
where now $\kappa=\gamma/v_F=2.37\times10^{-4}$ Å$^{-1}$. The conductance is halved at $q=\sqrt3\,\kappa=4.1\times10^{-4}$ Å$^{-1}$, a field of 0.135 T. For $\kappa\ll q\ll k_F$ it becomes $G_0\kappa/q=2m^2t^2/(\pi k_Fq)$, which is also what (3) gives for equal radii and small $q$. The outer touching remains, at $q=2k_F=0.0194$ Å$^{-1}$ or 6.4 T, and (5) applies there with $k_1=k_2=k_F$: the peak lies $\kappa/\sqrt3=1.4\times10^{-4}$ Å$^{-1}$ inside, and with $C_+=m^2t^2/(\pi k_F^{3/2})$ its height is about $1.5\times10^{-12}$.

**Temperature.** The touching peaks lack the thermal protection of the zero-field peak. An energy $E$ from the Fermi level shifts $k_1+k_2$ by $E(1/v_1+1/v_2)$ and $k_1-k_2$ by $E(1/v_1-1/v_2)$. With $1/v_1=0.82$ and $1/v_2=1.16$ Å$^{-1}$eV$^{-1}$, and $kT=5\times10^{-4}$ eV, these shifts are about $3.9\,\kappa$ and $0.7\,\kappa$ in size. At the fields of the zero-temperature maxima, the thermal average leaves 41 % of the outer peak and 79 % of the inner one. The outer maximum also moves further into the crossing region, to about $7\kappa$ inside the touching (5.7 T), where its height is about 50 % of the zero-temperature peak, above the 41 % found at the fixed field.

**Spin splitting.** The model leaves out the Zeeman energy. With the same $g$ factor in both layers, the two spins have Fermi energies $E_i\pm g\mu_BB/2$, which shifts their touching wavevectors in opposite directions. At the outer touching and $|g|=0.44$, the bulk value of GaAs, the shift is about $0.6\,\kappa$ and the peak is lowered by 7 %. For $|g|=2$ the shift is about $2.8\,\kappa$ and the outer peak splits into two. The inner peak hardly changes in either case, because its field is lower and the shifts of $k_1$ and $k_2$ partly cancel.

## Comparison

| Conductance in $(e^2/\hbar)\,$Å$^{-2}$ | Scaling | Solution |
|---|---|---|
| matched, $B=0$ | $3.7\times10^{-11}$ | $2.34\times10^{-11}$ |
| inner touching | $9.8\times10^{-12}$ | $3.54\times10^{-12}$ |
| outer touching | $4.0\times10^{-12}$ | $1.47\times10^{-12}$ |

The scaling column is evaluated with $\gamma=\gamma_1+\gamma_2$ and with $\kappa=\gamma_1/v_1+\gamma_2/v_2=2.56\times10^{-4}$ Å$^{-1}$ taken from the solution, since the estimate fixes these widths only in order of magnitude. With them inserted, the estimate differs from (2) and (5) by constant factors only. It is too large by $\pi/2=1.57$ at the matched peak. At both touchings (5) gives the same excess, $\pi/[\sqrt2(\sqrt3/2)^{3/2}]=2.76$, so the estimate gets their ratio right.

Scaling could not say that the two level widths add, that the density sweep and the slope $dI/dV$ have different widths, or that the touching peaks are displaced into the crossing region. That displacement matters when densities are read from peak fields: taking the inner maximum as $|k_1-k_2|$ itself overestimates this difference by 4 %, while the outer maximum underestimates $k_1+k_2$ by 0.8 %. These figures hold for thin layers at zero temperature. In 150 Å wells the mass increase of the same order cancels the outer one, and at $kT=5\times10^{-4}$ eV the outer maximum lies about 9 % below the touching field.

At $B=0$ the unmatched layers still conduct through the tail of (2). With $E_1-E_2=3.42\times10^{-3}$ eV the factor $\gamma^2/[(E_1-E_2)^2+\gamma^2]$ is $5.3\times10^{-3}$, and $G=1.24\times10^{-13}$. The field raises this about 28-fold at the inner peak, because it supplies the momentum that the density difference had made unavailable. Beyond the outer touching no crossing is left: at $q=1.2(k_1+k_2)$ the conductance is below 1 % of the outer peak, and what remains comes from the level widths. The numerical output below lists the main values of the thin-layer model without spin splitting.

## Values computed for the example and the checks

```
mass m = 0.07 electron masses; separation d = 200 A
matrix element t = 1.0e-06 eV
level widths Gamma1, Gamma2 = 2.00e-04, 3.00e-04 eV
half width gam = 2.500e-04 eV
4t^2/(Gamma1 Gamma2) = 6.67e-05
MATCHED LAYERS
density each = 1.50e-05 A^-2
Fermi energy = 5.1297e-03 eV; kF = 0.00971 A^-1
peak G, formula  = 2.3393e-11 (e^2/hbar)/A^2
peak G, k sum    = 2.3393e-11 (e^2/hbar)/A^2
peak G converted = 5.694e+05 S/m^2
full width in EF1-EF2, numerical = 5.0000e-04 eV
Gamma1+Gamma2 = 5.0000e-04 eV
half width in density = 7.310e-07 A^-2
band-bottom correction at peak = 2.9e-06
thermal test: kT = 5.0e-04 eV
peak G(T)/G(0) = 0.99996
G(T) at mismatch gam / peak G(T) = 0.50000
current peak at eV = 2.5000e-04 eV
dI/dV halved at eV = 1.2148e-04 eV = 0.4859 gam
kap (matched) = 2.366e-04 A^-1
G halved at q = 4.098e-04 A^-1, B = 0.135 T
UNMATCHED LAYERS
densities = 2.00e-05, 1.00e-05 A^-2
Fermi energies = 6.8397e-03, 3.4198e-03 eV
k1, k2 = 0.01121, 0.00793 A^-1
kap = 2.558e-04 A^-1; kap/(k1-k2) = 0.078
inner touching q = 0.00328 A^-1, B = 1.081 T
outer touching q = 0.01914 A^-1, B = 6.298 T
double well at outer field: shift = 0.01913 A^-1
inner peak q: numerical 0.00342, formula 0.00343 A^-1
inner peak field, numerical = 1.125 T
inner peak G: numerical 3.539e-12, formula 3.544e-12 (e^2/hbar)/A^2
inner peak gain, widths cut to 1/4 = 2.002
inner G(T)/G(0) at peak field = 0.787
outer peak q: numerical 0.01898, formula 0.01899 A^-1
outer peak field, numerical = 6.247 T
outer peak G: numerical 1.479e-12, formula 1.468e-12 (e^2/hbar)/A^2
outer peak gain, widths cut to 1/4 = 1.988
outer G(T)/G(0) at peak field = 0.410
G at q = 0 = 1.243e-13 (e^2/hbar)/A^2
G at midway = 6.457e-13 (e^2/hbar)/A^2
G at 1.2(k1+k2) = 1.106e-14 (e^2/hbar)/A^2
sharp-state G midway (q = 0.01121 A^-1) = 6.464e-13 (e^2/hbar)/A^2
```
